# Density-gradient potential for electron accumulation at an oxide–insulator interface

Electrons drawn by a gate towards an insulator form a thin accumulation layer. A classical calculation lets their density follow the local potential and puts its maximum at the wall. This problem derives the leading wave correction from the quantum kinetic energy, applies it to an oxide film, and finds where it fails.

The electrons are independent particles of spin one half, in an isotropic parabolic band of mass $m$, moving in a mean potential energy $V(\mathbf r)$. The algebra uses atomic units, $\hbar=m_e=e=1$. Temperature enters through $\beta=1/k_BT$, the chemical potential is $\mu$, and $u=\mu-V$. The uniform gas has pressure $P_0(u)$ and density $n_0(u)=P_0'(u)$, where primes on $P_0$ and $n_0$ are derivatives with respect to $u$.

## (a) The Boltzmann sum

**Find $Z=\mathrm{Tr}\,e^{-\beta H}$ for one spinless particle, to second order in gradients of a smooth $V$.**

Take the trace in plane waves:
$$Z=\int\frac{d\mathbf r\,d\mathbf p}{(2\pi)^3}\,G,\qquad G=e^{-i\mathbf p\cdot\mathbf r}e^{-\beta H}e^{i\mathbf p\cdot\mathbf r}.$$
Moving the plane wave through $H$ replaces $-i\nabla$ by $\mathbf p-i\nabla$, so
$$-\partial_\beta G=\Big[\frac{p^2}{2m}+V-\frac im\,\mathbf p\cdot\nabla-\frac{\nabla^2}{2m}\Big]G .$$
Write $G=e^{-\beta(p^2/2m+V)}w$, with $w=1$ at $\beta=0$. The classical terms cancel. The derivatives also act on $e^{-\beta V}$, which gives
$$\partial_\beta w=\frac im\mathbf p\cdot(\nabla w-\beta w\nabla V)+\frac1{2m}\big[\nabla^2w-2\beta\nabla V\cdot\nabla w-\beta w\nabla^2V+\beta^2w|\nabla V|^2\big].$$

Set $w=1+w_1+w_2+\dots$, where the index counts gradients. At first order $\partial_\beta w_1=-(i\beta/m)\,\mathbf p\cdot\nabla V$, hence
$$w_1=-\frac{i\beta^2}{2m}\,\mathbf p\cdot\nabla V.$$
At second order,
$$\partial_\beta w_2=\frac{\beta^2}{2m^2}(\mathbf p\cdot\nabla)^2V-\frac{\beta^3}{2m^2}(\mathbf p\cdot\nabla V)^2-\frac{\beta}{2m}\nabla^2V+\frac{\beta^2}{2m}|\nabla V|^2 .$$
Integrate over $\beta$ at fixed $\mathbf p$:
$$w_2=\frac{\beta^3}{6m^2}(\mathbf p\cdot\nabla)^2V-\frac{\beta^4}{8m^2}(\mathbf p\cdot\nabla V)^2-\frac{\beta^2}{4m}\nabla^2V+\frac{\beta^3}{6m}|\nabla V|^2 .$$
Now average over the Gaussian momentum weight, for which $\langle p_ip_j\rangle=\delta_{ij}m/\beta$. The odd term $w_1$ vanishes and
$$\langle w_2\rangle=\Big(\frac16-\frac14\Big)\frac{\beta^2}{m}\nabla^2V+\Big(\frac16-\frac18\Big)\frac{\beta^3}{m}|\nabla V|^2=-\frac{\beta^2}{12m}\nabla^2V+\frac{\beta^3}{24m}|\nabla V|^2 .$$

If $V$ is periodic or flat at the boundary, integration by parts gives $\int e^{-\beta V}\nabla^2V=\beta\int e^{-\beta V}|\nabla V|^2$. The coefficients combine to $-1/12+1/24=-1/24$:
$$Z=\Big(\frac{m}{2\pi\beta}\Big)^{3/2}\int e^{-\beta V}\Big[1-\frac{\beta^3|\nabla V|^2}{24m}\Big]d\mathbf r .$$
The correction to $Z$ is small if $\beta^3|\nabla V|^2/24m\ll1$ wherever the Boltzmann weight matters. This measure does not by itself decide the accuracy of the density: a uniform force, however strong, only multiplies the classical density of a dilute gas by a constant, away from walls. A hard wall, where $V$ jumps, is outside the range of the expansion.

## (b) Fermi statistics

**Extend the result to the grand potential $\Omega$ of the Fermi gas.**

With spin, $\Omega=-(2/\beta)\,\mathrm{Tr}\ln(1+e^{\beta(\mu-H)})$. If $\mu$ lies below all levels, the logarithm can be expanded:
$$\Omega=-\frac2\beta\sum_{l\ge1}\frac{(-1)^{l+1}}{l}\,e^{l\beta\mu}Z(l\beta).$$
The leading part of $Z$ gives $-\int P_0(u)\,d\mathbf r$, with
$$P_0(u)=\frac2\beta\sum_{l\ge1}\frac{(-1)^{l+1}}{l}\Big(\frac{m}{2\pi l\beta}\Big)^{3/2}e^{l\beta u}.$$
The gradient part multiplies each term by $-(l\beta)^3|\nabla V|^2/24m$. Three derivatives with respect to $u$ produce the same factor $(l\beta)^3$, so the sum is $P_0'''=n_0''$. Since $|\nabla V|=|\nabla u|$,
$$\Omega=\int\Big[-P_0(u)+\frac{n_0''(u)}{24m}|\nabla u|^2\Big]d\mathbf r .$$
At nonzero temperature the coefficients are analytic functions of real $u$, so the result continues to larger $\mu$, where the series itself diverges.

## (c) From potential to density

**Find the free energy $F[n]$ to the same order, and its dilute and cold limits.**

The intrinsic free energy, without the energy in $V$, is the stationary value over $u$ of $\Omega[u]+\int un$. Let $u_0(n)$ be the inverse of $n_0(u)$. The true stationary point differs from $u_0(n)$ by terms of second order in gradients. Because the leading part is stationary at $u_0$, this shift changes $F$ only at fourth order. We may therefore insert $u=u_0(n)$, with $\nabla u_0=\nabla n/n_0'$:
$$F[n]=\int\big[f_0(n)+g(n)|\nabla n|^2\big]d\mathbf r,\qquad f_0=nu_0-P_0,$$
$$g=\frac{n_0''}{24m\,n_0'^2}=\frac{\lambda}{8mn},\qquad \lambda=\frac{n_0n_0''}{3n_0'^2}.$$

For a dilute gas $n_0\propto e^{\beta u}$, so $n_0n_0''=n_0'^2$ and $\lambda=1/3$. For a cold degenerate gas $n_0\propto u^{3/2}$, so
$$\lambda=\frac13\,\frac{(3/2)(1/2)}{(3/2)^2}=\frac19 .$$

## (d) The density-gradient potential

**Derive the equilibrium equation.**

Minimize $F+\int Vn$ at fixed particle number, with $\mu$ as multiplier. Since $df_0/dn=u_0$,
$$\mu=V+u_0(n)+V_Q,\qquad V_Q=\frac{dg}{dn}|\nabla n|^2-2\nabla\cdot(g\nabla n)=-\frac{dg}{dn}|\nabla n|^2-2g\nabla^2n .$$
For constant $\lambda$, $dg/dn=-\lambda/8mn^2$ and
$$V_Q=\frac{\lambda}{8m}\Big[\frac{|\nabla n|^2}{n^2}-\frac{2\nabla^2n}{n}\Big].$$
Put $n=s^2$, so that $\nabla n=2s\nabla s$ and $\nabla^2n=2|\nabla s|^2+2s\nabla^2s$. The terms in $|\nabla s|^2$ cancel, leaving
$$V_Q=-\frac{\lambda}{2m}\frac{\nabla^2 s}{s},\qquad s=\sqrt n .$$
Where $\sqrt n$ is concave, as at a peak, $V_Q$ is positive and repels electrons. Where $\sqrt n$ is convex, as in a tail, it attracts them.

The general form was tested on exact densities in a cosine potential of amplitude $k_BT$ at $\mu=k_BT$. For periods 20 and 40, in units of $\hbar/\sqrt{mk_BT}$, the largest error was 0.384% and 0.097% of the largest $|V_Q|$. Doubling the period cuts the relative error fourfold, as it should when the first omitted terms carry two more gradients.

## (e) Smoothing

**How does $V_Q$ alter the response to a weak potential $\delta V\cos qx$?**

Let $n$ now be the mean density and $\delta n\cos qx$ its change. To first order $V_Q$ contributes $2gq^2\delta n$, since $|\nabla n|^2$ is of second order. At fixed $\mu$,
$$-\delta V=\Big[\frac1{n_0'}+\frac{\lambda q^2}{4mn}\Big]\delta n,\qquad \delta n=-\frac{n_0'\,\delta V}{1+\ell^2q^2},\qquad \ell^2=\frac{\lambda n_0'}{4mn}.$$
The factor $1/(1+\ell^2q^2)$ is the Fourier transform of $e^{-|x|/\ell}/2\ell$. The classical linear response is thus averaged over a distance $\ell$.

For a dilute gas $n_0'=\beta n$ and $\ell=1/\sqrt{12mk_BT}$. For a cold gas $n_0'=3n/2u$ with $u=k_F^2/2m$, which gives $\ell=1/(\sqrt{12}\,k_F)$. In both limits $\ell$ is set by the inverse of a typical momentum. The result is controlled only for $q\ell\ll1$.

The coefficient of $q^2$ can also be taken from the static response integral of the free gas,
$$-\chi(q)=2\int\frac{d\mathbf k}{(2\pi)^3}\,\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k}},$$
where $f$ is the Fermi occupation and $\varepsilon_{\mathbf k}=k^2/2m$. At $\beta u=-5$, 1 and 6 it gives $\lambda=0.3325$, 0.2219 and 0.1236, in agreement with the formula of part (c) to the digits shown.

## (f) The wall

**A film occupies $0<x<L$ between hard walls and holds $N$ electrons per area, with no other charge inside. What does the density-gradient equation predict near the gated wall at $x=0$, and what should it predict?**

The electrostatic potential is $-V$ and the charge density is $-n$. Poisson's equation is therefore
$$V''=-cn,\qquad c=4\pi/\varepsilon_r,$$
where primes on $V$, $s$ and $\psi$ denote $d/dx$. With no field at the back, $V'(L)=0$, and integration gives $V'(0)=cN$. Since $V'=c\int_x^Ln\,dx'>0$, the classical density $n_0(\mu-V)$ falls steadily from a maximum at the wall.

The smooth-potential expansion supplies no boundary condition at a jump. We add the assumption $n=0$ at both walls, which the true wave functions obey. For constant $\lambda$,
$$-\frac{\lambda}{2m}s''+(u_0+V-\mu)s=0 .$$
Multiply by $2s'$ and use $2s's''=(s'^2)'$ and $2ss'=dn/dx$:
$$-\frac{\lambda}{2m}(s'^2)'+(u_0+V-\mu)\frac{dn}{dx}=0 .$$
Integrate across the film. The terms in $u_0$ and $\mu$ vanish, because $u_0\,dn=df_0$ and $n$ is zero at both ends. For the rest,
$$\int_0^LV\frac{dn}{dx}dx=-\int_0^LV'n\,dx=\frac1c\int_0^LV'V''dx=-\frac{V'(0)^2}{2c}.$$
Hence
$$\frac{\lambda}{2m}\big[s'(0)^2-s'(L)^2\big]=\frac{V'(0)^2}{2c}=\frac{cN^2}{2}.$$
This is a force balance: the difference of wall pressures carries the electric force on the layer.

Now treat the same film by Schrödinger–Poisson theory, with $n=\sum_jw_j\psi_j^2$, where $w_j$ is the number of electrons per area in subband $j$. Multiply $-\psi_j''/2m+(V-E_j)\psi_j=0$ by $2w_j\psi_j'$, integrate and sum. The $E_j$ terms vanish at the walls, and
$$\frac1{2m}\sum_jw_j\big[\psi_j'(0)^2-\psi_j'(L)^2\big]=\frac{cN^2}{2}.$$
Near a wall $\psi_j\approx x\psi_j'(0)$, so $n\approx Ax^2$ with $A=\sum_jw_j\psi_j'(0)^2$. In the density-gradient case $A=s'(0)^2$. Both theories then give
$$A_{\rm front}-A_{\rm back}=\frac{mcN^2}{\lambda},$$
with $\lambda=1$ for Schrödinger–Poisson. When the back-wall term is negligible, the dilute coefficient $\lambda=1/3$ makes the density rise from the wall three times too steeply.

The pile-up at the wall is nevertheless gone. As $n\to0$, $u_0\approx k_BT\ln n+\text{const}$, so $V_Q=\mu-V-u_0$ grows as $-2k_BT\ln x$, a repulsive barrier.

## (g) An accumulated oxide film

**Evaluate the layer for $m=0.34$ electron masses, $\varepsilon_r=10$, $L=15$ nm and 300 K, and judge the approximation.**

These are rough parameters for amorphous In-Ga-Zn oxide, here on SiO$_2$. The dilute smoothing length is $\ell=0.85$ nm. It varies as $T^{-1/2}$, so at 350 K it is $0.850\sqrt{300/350}=0.79$ nm.

Take first $N=5\times10^{12}$ cm$^{-2}$, a charge of 0.801 μC/cm². Dividing by the film permittivity gives a field of 0.905 MV/cm at the wall. In the table, "distance" is $\int|n-n_{SP}|\,dx/N$, where $n_{SP}$ is the Schrödinger–Poisson density. All rows have the same $N$. The classical peak density is the value at the wall itself; the numerical output lists the first grid point, 0.01 nm inside, where it is 3.89. The same offset of half a grid step makes the output give 81% for the classical distance, which is 82% when both densities are taken at the same points.

| Model | Centroid (nm) | Peak at (nm) | Peak density ($10^{19}$ cm$^{-3}$) | Distance |
|---|---|---|---|---|
| Classical | 2.08 | 0 | 3.93 | 82% |
| Schrödinger–Poisson | 3.04 | 1.66 | 1.70 | 0 |
| $\lambda=1$ | 3.27 | 1.68 | 1.43 | 15% |
| $\lambda=1/3$ | 2.80 | 1.14 | 1.83 | 24% |
| $\lambda=1/9$ | 2.51 | 0.76 | 2.25 | 49% |

With $\lambda=1/3$ the peak density falls to $1.83/3.93=0.47$ of the classical value, and the peak moves off the wall. The centroid is 28.0 Å, against 20.8 Å classically and 30.4 Å from Schrödinger–Poisson. Relative to the last, the error shrinks from 32% to 8%.

The wall potential matters for the gate voltage. At fixed $N$ the voltage drop in the insulator is fixed, so models differ in gate voltage by their difference in Fermi level above the wall band edge. This level is 0.119 eV classically, 0.191 eV for $\lambda=1/3$ and 0.216 eV for Schrödinger–Poisson. The gradient term supplies $0.072/0.097$, about three quarters, of the missing 0.097 V.

This agreement is not a controlled result. The expansion does not cover a hard wall, and the condition $n=0$ there was an added assumption. The dilute measure $\beta^3V'^2/24m$ at the wall is 4.4, so the correction to the Boltzmann factor is not small either. The gas is also degenerate: the Schrödinger–Poisson peak density corresponds to $\beta u_0=2.4$, where the local coefficient is $\lambda=0.17$. Yet lowering the constant to $1/9$ worsens the result, while $\lambda=1$ gives a smaller distance than $1/3$. The need for $\lambda=1$ at the wall, shown in part (f), may explain this ordering, but that remains a conjecture. The computed wall curvature for $\lambda=1/3$ is 3.00 times the Schrödinger–Poisson value, as the force balance requires when the back wall is negligible.

At $N=10^{12}$ cm$^{-2}$ the field is five times smaller and the measure falls by 25, to 0.18. The centroids are 4.14 nm classically, 4.93 nm for $\lambda=1/3$ and 5.17 nm for Schrödinger–Poisson, so the error falls from 20% to 5%. The distance for $\lambda=1/3$ is still 17%, and the wall curvature is still 2.97 times the Schrödinger–Poisson value: a weaker field does not cure the error at the hard wall. At both densities the centroids for $\lambda=1/3$ and $\lambda=1$ bracket the reference. A fitted constant of about 0.62 matches the centroid at both, but it is not derived here, and nothing shown says that it holds for another mass, temperature or film.

Schrödinger–Poisson is itself a clean-band, mean-field, hard-wall model. Real In-Ga-Zn oxide is disordered. A rough mobility of 10 cm²/Vs, read as a simple scattering time $\tau$, gives $\hbar/\tau=0.34$ eV at $m=0.34$, five times the lowest subband spacing of 0.064 eV. Sharp subbands are then an idealization, and this model cannot say how far disorder moves the centroid. If trapping or percolation limits the mobility, the local $\tau$ may be longer.

Other omissions can be sized at $5\times10^{12}$ cm$^{-2}$:

- Tail states, with a rough edge density of $10^{20}$ cm$^{-3}$eV$^{-1}$ and width 0.013 eV, would hold $7.9\times10^{11}$ cm$^{-2}$ within twice the centroid if all were filled. That is 16% of the sheet charge, an upper bound for this region only: beyond about 3.8 nm the band edge lies above the Fermi level and the tail is only partly filled. With the 300 K occupation this region holds about 12%. The rest of the film adds more, since the band edge at the back is only about 0.06 eV above the Fermi level, and the whole 15 nm holds about 16%.
- A barrier of 3 eV, with insulator mass 0.5, lets the waves enter the insulator and shifts the layer by about 0.23 nm towards it. This is about as large as the centroid error of the $\lambda=1/3$ model.
- Local exchange at the peak is about 0.036 eV by the zero-temperature formula and about 0.032 eV at 300 K, in either case larger than that model's 0.025 eV error in the wall level. The image energy, counting only the interface between film and SiO$_2$, is about 0.005 eV at the centroid. It grows as $1/x$ towards the wall, and its average over the layer is about 0.009 eV.
- The insulator field is $0.905\times10/3.9=2.3$ MV/cm, about a quarter of a rough breakdown field of 10 MV/cm. For an insulator thicker than about 13 nm, across which more than 3 V drops, the triangular-barrier tunnelling factor is about $10^{-47}$ for an electron at the wall band edge. At the Fermi level, 0.216 eV higher, the exponent shrinks by $(2.784/3)^{3/2}=0.894$ and the factor is about $10^{-42}$. Thermally excited electrons tunnel more easily: weighted by the Fermi occupation, those about 1.25 eV above the Fermi level contribute most, with a factor near $10^{-38}$, still negligible. Leakage through defects is not included.

For this film the density-gradient term is thus a useful correction to the classical centroid and wall level at fixed sheet density, while an accurate density profile needs the wave functions. The remaining values are in the numerical output.

## Numbers as computed

```
Gradient coefficient lam: response integral | formula
  eta=-5.0: 0.33254 | 0.33254
  eta= 1.0: 0.22193 | 0.22193
  eta= 6.0: 0.12360 | 0.12360
V_Q error, cosine potential of amplitude kT, mu=kT:
  period 20: 0.384 %, 40: 0.097 % (length unit hbar/sqrt(m kT))
  dilute gas, lam=1/3, period 40: 0.172 %
Film: mass 0.34 m_e, permittivity 10.0, 15.0 nm, 300 K, kT=0.02585 eV
Band density of states Nc=4.975e+18 cm^-3
Dilute smoothing length 0.850 nm at 300 K, 0.787 nm at 350 K
Sheet 1e+12 cm^-2 = 0.160 uC/cm2, film field 0.181 MV/cm
  dilute-gas expansion measure at wall 0.177
  model: centroid nm, peak at nm, peak cm^-3, E_F-edge eV, distance %
  classical    : 4.136, 0.00, 3.321e+18, -0.0042, 61.2
  Schr.-Poisson: 5.172, 2.54, 1.755e+18, 0.0254, 0.0
  DG lam=1     : 5.405, 2.80, 1.506e+18, 0.0326, 11.7
  DG lam=1/3   : 4.926, 1.88, 1.794e+18, 0.0181, 16.7
  DG lam=1/9   : 4.616, 1.26, 2.101e+18, 0.0091, 35.5
  wall curvature of n, DG(1/3)/Schr.: 2.970; back/front Schr. 0.0922
Sheet 5e+12 cm^-2 = 0.801 uC/cm2, film field 0.905 MV/cm
  dilute-gas expansion measure at wall 4.424
  model: centroid nm, peak at nm, peak cm^-3, E_F-edge eV, distance %
  classical    : 2.079, 0.00, 3.890e+19, 0.1192, 81.0
  Schr.-Poisson: 3.040, 1.66, 1.697e+19, 0.2159, 0.0
  DG lam=1     : 3.272, 1.68, 1.433e+19, 0.2378, 15.3
  DG lam=1/3   : 2.798, 1.14, 1.834e+19, 0.1912, 23.9
  DG lam=1/9   : 2.507, 0.76, 2.254e+19, 0.1622, 48.6
  wall curvature of n, DG(1/3)/Schr.: 2.996; back/front Schr. 0.0057
Centroids at 5e+12 cm^-2 in angstrom: Schr. 30.40, DG(1/3) 27.98, classical 20.79
Neglected effects at this sheet density (rough inputs):
  inputs: barrier 3.0 eV, insulator mass 0.5 m_e, breakdown 10.0 MV/cm
  inputs: mobility 10.0 cm2/Vs, tail 1e+20 cm^-3/eV, width 0.013 eV
  insulator field 2.320 MV/cm = 0.232 of breakdown
  tunnelling factor 10^-47.0
  soft-wall shift 0.234 nm toward insulator
  exchange at peak 0.0364 eV, image at centroid 0.0052 eV
  hbar/tau 0.340 eV; lowest subband spacing 0.0645 eV
  tail charge within twice the centroid: 7.90e+11 cm^-2 = 15.8 %
  eta from Schr. peak density 2.381, local lam there 0.1719
```
